Margin comments on the freeze-in temperature of a centre with a barrier

1. On "a centre with two states"

The setting is the thermal recovery of metastable EL2 near 130 K. A model centre stands in for it, and every parameter called assumed belongs to that model. The centre has a normal configuration and a metastable one that lies higher by an energy Δ. The fraction of centres in the metastable configuration is f. Temperatures T are absolute, k is the Boltzmann constant, and the cooling rate β = −dT/dt is positive and constant.

A metastable centre returns to the normal configuration over a barrier Eb at the rate r = exp(−Eb/kT)/τ0. With equal statistical weights, detailed balance gives the reverse step the rate r exp(−Δ/kT). Hence

df/dt = −r f + r exp(−Δ/kT) (1 − f).

Collecting the terms in f gives 1/τ = r [1 + exp(−Δ/kT)]. The model drops the exponential in this bracket, so that

df/dt = −(f − feq)/τ, τ = τ0 exp(Eb/kT), feq = exp(−Δ/kT).

The assumed parameters are Eb = 0.3 eV, τ0 = 10⁻¹⁰ s and Δ = 0.06 eV. The run starts in equilibrium at 180 K, where the dropped term is 0.0209 against 1, and it is smaller at every lower temperature. The dark cooling run has β = 0.1 K/s and ends at 20 K.

2. On "a capture barrier"

The same equation describes electron capture over a barrier. Let the free-electron concentration n be fixed, the capture coefficient be c = c0 exp(−Eb/kT), and the emission rate be e = G c n exp(−Δ/kT), with c0 and G constant. The fraction p of empty centres then obeys

dp/dt = −(c n + e) p + e.

If e is dropped against c n, the relaxation time is exp(Eb/kT)/(c0 n) and peq = G exp(−Δ/kT). So p takes the place of f, 1/(c0 n) takes the place of τ0, and the constant G multiplies every occupancy. It cancels from a freeze-in temperature that is defined by comparing two occupancies.

3. WRONG ATTEMPT: an activation energy from the cold branch

The argument after the readings leads to a wrong answer, and comment 5 names the line at fault. The readings themselves are computed from the rate equation of comment 1, by the solution in comment 6:

at T2 = 125 K: f2 = 0.00476
at T1 = 115 K: f1 = 0.00436
at the end of the run: fp = 0.00430

(W1) The centre is in equilibrium at T1 and T2, so f = exp(−Δ/kT) holds at both.

(W2) The ratio of the two readings gives
Δ = k ln(f2/f1)/(1/T1 − 1/T2) = 10.8 meV.

(W3) The occupancy at the end of the run is the one that froze in, so exp(−Δ/kTf) = fp. With the energy from W2 this gives
Tf = Δ/[k ln(1/fp)] = 23.0 K.

Wrong answer: the configurations lie 10.8 meV apart, and the centre freezes in at 23.0 K. The answer seems to support its own premise, because this Tf lies below both fitted readings.

4. On the symptom

The first sign is in the prefactor, which W2 cancelled. Put back into W1, the fitted energy predicts f = 0.337 at T1, whereas the reading is 0.00436. A line with a free prefactor does pass through both readings, but it needs the prefactor 0.0130, and equal statistical weights require 1.

The second sign also works when the statistical weights are unknown. Repeat the run from the same start at β' = 0.01 K/s:

at T2: f = 0.00399
at T1: f = 0.00304
at the end: fp' = 0.00280

The recipe of W2 now returns 33.5 meV. In this model feq depends on temperature and on nothing else that differs between the runs. A reading at T1 that changes with the cooling rate therefore cannot be an equilibrium reading in both runs, and an energy that changes with it cannot be Δ.

5. On the faulty line

The fault is in W1. The rate equation drives f towards feq, but it does not make them equal. To see what the slope measures, define the apparent energy at one temperature as

Eapp = −d ln f/d(1/kT) = kT² d ln f/dT.

On cooling, dT = −β dt, so the rate equation becomes df/dT = (f − feq)/(βτ). Therefore

Eapp = [kT²/(βτ)] (1 − feq/f) = (Eb/D)(1 − feq/f), with D = βτEb/(kT²).

The number D is dτ/dt, the growth of the relaxation time per unit of elapsed time. It rises without bound as the temperature falls. Comment 6 shows that f exceeds feq during cooling, so Eapp lies between 0 and Eb/D and tends to 0 in the cold.

At T2 the formula gives 21.6 meV and at T1 it gives 3.75 meV. The result of W2 lies between these two values. It is an average over a curve that is flattening, and its size depends on the temperatures chosen and on β.

6. Mended derivation, first step: on "the occupancy lags"

Count the relaxation times that remain when the sample at temperature T is cooled towards zero:

s(T) = ∫ dT'/[βτ(T')], taken from 0 to T.

With Ei the exponential integral, this is

s(T) = [T exp(−Eb/kT) + (Eb/k) Ei(−Eb/kT)]/(βτ0).

Differentiation returns 1/(βτ), and the bracket vanishes as T → 0.

Now follow the excess f − feq. When the temperature falls by a small step δT' at T', the equilibrium value drops by (dfeq/dT') δT', and this amount is added to the excess. By the time the sample reaches T, the fraction exp[−(s(T') − s(T))] of it survives. For a run that starts in equilibrium at T0, summing the steps gives

f(T) = feq(T) + ∫ (dfeq/dT') exp[s(T) − s(T')] dT', taken from T to T0.

Since feq rises with temperature, the integral is positive and f > feq below T0. This formula supplied all the readings above.

7. Mended derivation, second step: on "D of order 1"

The count s and the number D are tied by one derivative:

d/dT [(kT²/Eb) exp(−Eb/kT)] = (1 + 2kT/Eb) exp(−Eb/kT).

Integrate from 0 to T and divide by βτ0. The left side becomes 1/D. On the right, the factor in brackets lies between 1 and its value at the upper limit. Hence

s < 1/D < s (1 + 2kT/Eb).

To leading order in kT/Eb, s = 1/D. So D = 1 means that about one relaxation time is left.

Define the freeze-in temperature Tf by feq(Tf) = fp, where fp is the occupancy left at the end of the cooling. This turns "near Tf" into an equation. The order-one number then follows if s is taken proportional to exp(−Eb/kT) around freeze-in, which is again the leading order in kT/Eb. Write q = Δ/Eb, and let T* be the temperature with s(T*) = 1. Then

feq = feq(T*) s^q.

For a start with s(T0) → ∞ and an end at T → 0, the solution of comment 6 becomes

fp = feq(T*) ∫ q s^(q−1) exp(−s) ds = feq(T*) Γ(1 + q), taken from 0 to ∞.

Setting this equal to feq(Tf) = feq(T*) s(Tf)^q gives s(Tf) = Γ(1 + q)^(1/q), and so

τ(Tf) β Eb/(k Tf²) = C, C = Γ(1 + q)^(−1/q).

For q = 1 the constant is 1. For q → 0 it tends to exp(γ) = 1.78, with γ the Euler constant. In the model q = 0.200 and C = 1.53.

The condition gives Tf = 127.5 K. The full solution, through feq(Tf) = fp, gives

Tf = Δ/[k ln(1/fp)] = 127.8 K.

The two agree within half a percent. Both readings used in W2 were taken below this temperature.

8. Mended derivation, third step: on "moves logarithmically"

Take the logarithm of the condition and keep C fixed:

ln β + Eb/(kTf) + 2 ln(1/Tf) = constant.

Differentiate with respect to 1/Tf:

d ln β + (Eb/k + 2Tf) d(1/Tf) = 0,

d(1/Tf) = −[k/(Eb + 2kTf)] d ln β.

To leading order in kTf/Eb this is

d(1/Tf) = −(k/Eb) d ln β.

The minus sign says that faster cooling lowers 1/Tf and so raises Tf. The term 2kTf comes from the factor Tf² in the condition.

For the step from β to β', the leading law predicts that 1/Tf rises by 6.61 × 10⁻⁴ K⁻¹. The two full solutions give 6.19 × 10⁻⁴ K⁻¹, which moves Tf from 127.8 K to 118.4 K. With 2kTf kept and evaluated at the mean of these two temperatures, the law gives 6.18 × 10⁻⁴ K⁻¹.

9. On "recovery"

The same count s governs heating. Prepare two samples at a low temperature where s is close to zero, one of them with extra metastable centres made by illumination. Then heat both in the dark at the same rate β. The rate equation is linear and feq is common to both, so the difference g of their occupancies obeys dg/dt = −g/τ. With T rising at the rate β this gives

g(T) = g(start) exp[−s(T)].

On cooling, s counted the relaxation times still to come. On heating from the cold, it counts those already spent. Half of the difference has recovered at the temperature Th where s(Th) = ln 2. In the model, heating at 0.1 K/s gives Th = 128.1 K, and heating at 0.01 K/s gives Th' = 118.7 K.

10. On what the cold branch can tell

The occupancy at the end of a run is an equilibrium value, but it belongs to Tf and not to the thermometer reading. Two runs with different cooling rates therefore give

ln(fp/fp') = (Δ/k)(1/Tf' − 1/Tf).

The freeze-in temperatures can be replaced by recovery temperatures measured at matching rates. The condition at Tf fixes s = 1/C, and the condition at Th fixes s = ln 2. Neither number depends on β, so to leading order 1/Tf and 1/Th shift by the same amount. Hence

Δ = k ln(fp/fp')/(1/Th' − 1/Th).

With the model's occupancies and recovery temperatures this returns 60.0 meV. The value put in was 60.0 meV. The plateau that misled W2 yields the right energy once it is compared across cooling rates.

A single temperature can also be brought to equilibrium by waiting. At T1 the relaxation time is 1400 s. Holding the sample there for τ ln 100 = 6460 s reduces the excess f − feq to one hundredth.

11. On the size of the error

For the model centre cooled at 0.1 K/s:

Energy: the fit to the cold branch gives 10.8 meV in place of 60.0 meV, a fraction 0.180 of the right value.

Freeze-in temperature: W3 gives 23.0 K in place of 127.8 K, too low by 105 K.

Occupancy at T1: the reading is 1.86 times the equilibrium value that W1 took it to be.

Extrapolation to 160 K: the line through the two readings, with its own prefactor, gives f = 0.00592. The equilibrium value is 0.0129, so the line returns a fraction 0.460 of it.

These four figures rest on the assumed Eb, τ0 and Δ and on the chosen reading temperatures. 